**Leaky-mode growth as a record of earlier emission**

In a lossless substrate, the outgoing field of a guide whose power decays at rate $\alpha$ along $z$ has an intensity that grows with depth at rate $g=\alpha\beta_r/\kappa_r$. Here $\beta_r$ and $\kappa_r$ are the real parts of the wavenumbers along the guide and into the substrate. The program asserts that the complex mode satisfies the flux balance, and that a launched guide mode, propagated with real box modes, shows the same decay to within 3% and, over the fitted depths, the same growth to within 10%, behind a front at depth $z\kappa_r/\beta_r$. For a 250 nm oxide the loss is 2205 dB/cm and the growth length is 11,371 nm. Erasing the substrate light halfway leaves 0.3% of the deep intensity and 99.7% of the near intensity in the chosen depth ranges, which ties the deep light to earlier emission. The program also asserts the weak-leakage formula for thick oxides, the effects of film and substrate absorption, and the turning radius for a line source. For a Gamow electron state with decay rate $\Gamma$ and outgoing wavenumber $k_r$, the growth rate is $\Gamma/k_r$ in atomic units. Its growth length is 176.7 angstrom. A fit to direct time evolution gives 174.7 angstrom, a value that shifts by a few percent with the fitted range.

## Verification by program

```python
"""Why a leaky mode grows sideways while it decays along the guide.
Result under test: for a field phi(x) exp(i beta z), beta = beta_r + i alpha/2,
leaking into a lossless substrate as exp(i kappa x) with Re kappa > 0, the
intensity at fixed z grows with depth at the rate g = alpha beta_r / kappa_r,
because deep light left the guide earlier.  The growth stops at
x = z kappa_r / beta_r.
A decaying (Gamow) electron state grows at Gamma / k_r for the same reason.
alpha: power attenuation; k0: vacuum wavenumber; Gamma: decay rate.
Waveguide lengths are in nm; the electron is computed in atomic units.
"""
import numpy as np
import mpmath as mp
from scipy import constants as sc
from scipy.linalg import eigh_tridiagonal, solve_banded
from scipy.optimize import brentq
from scipy.special import hankel1

mp.mp.dps = 40
photon_ev = 0.8
k0 = photon_ev * sc.e / (sc.hbar * sc.c) * 1e-9
n_sic, n_ox, film = 2.6, 1.44, 350.0
db_cm = 1e7 * 10 / np.log(10)          # converts 1/nm to dB/cm


def isolated_beta(n_core):
    """Bound TE mode of the film in unlimited oxide."""
    def mismatch(b):
        q = np.sqrt((k0 * n_core)**2 - b**2)
        return q * np.tan(q * film / 2) - np.sqrt(b**2 - (k0 * n_ox)**2)
    return brentq(mismatch, 2.0 * k0, 2.5 * k0, xtol=1e-17)


def leaky(oxide, n=n_sic, loss_core=0.0, loss_sub=0.0):
    """Complex beta and kappa with an outgoing substrate wave."""
    nc = mp.mpc(n, loss_core / (2 * k0))
    ns = mp.mpc(n, loss_sub / (2 * k0))

    def mismatch(b):
        gam = mp.sqrt(b**2 - (k0 * n_ox)**2)
        q = mp.sqrt((k0 * nc)**2 - b**2)
        c, s = mp.cos(q * film), mp.sin(q * film)
        f, df = c + gam * s / q, -q * s + gam * c
        c, s = mp.cosh(gam * oxide), mp.sinh(gam * oxide)
        f, df = f * c + df * s / gam, f * gam * s + df * c
        kap = mp.sqrt((k0 * ns)**2 - b**2)
        return (df - 1j * kap * f) * mp.exp(-gam * oxide)
    start = mp.mpf(isolated_beta(n))
    b = mp.findroot(mismatch, (start, start * mp.mpc(1, 1e-5)),
                    solver='secant', maxsteps=60)
    return b, mp.sqrt((k0 * ns)**2 - b**2)


def attenuation(b):
    return float(2 * mp.im(b))


def layer_integrals(beta, oxide, depth):
    """Integrals of |phi|^2 over top, film, oxide, substrate; end intensity."""
    b = complex(beta)
    gam = np.sqrt(b**2 - (k0 * n_ox)**2)
    q = np.sqrt((k0 * n_sic)**2 - b**2)
    kap = np.sqrt((k0 * n_sic)**2 - b**2)
    node, weight = np.polynomial.legendre.leggauss(80)

    def integrate(function, length):
        u = length * (node + 1) / 2
        return np.sum(weight * np.abs(function(u))**2) * length / 2

    def core(u):
        return np.cos(q * u) + gam / q * np.sin(q * u)
    f1 = core(film)
    d1 = -q * np.sin(q * film) + gam * np.cos(q * film)

    def spacer(u):
        return f1 * np.cosh(gam * u) + d1 / gam * np.sinh(gam * u)
    f2 = spacer(oxide)

    def substrate(u):
        return f2 * np.exp(1j * kap * u)
    parts = [integrate(lambda u: np.exp(-gam * u), 3000.0),
             integrate(core, film), integrate(spacer, oxide),
             integrate(substrate, depth)]
    return parts, abs(substrate(depth))**2


# ---- leaky mode with thin oxide, and flux balance by quadrature ----
thin = 250.0
beta, kappa = leaky(thin)
alpha = attenuation(beta)
br, kr = float(mp.re(beta)), float(mp.re(kappa))
growth = -2 * float(mp.im(kappa))
assert alpha > 0 and kr > 0 and growth > 0
balance = []
for depth in (1000.0, 20000.0):
    parts, end = layer_integrals(beta, thin, depth)
    balance.append(kr * end / (br * sum(parts)))
    assert abs(balance[-1] / alpha - 1) < 1e-6

# ---- launched guide mode propagated with real box modes ----
step, box, top = 10.0, 90000.0, 1500.0
x = np.arange(-(top + film + thin) + step, box, step)


def index_squared(s):
    in_sic = (s > 0) | ((s > -thin - film) & (s < -thin))
    return np.where(in_sic, n_sic**2, n_ox**2)


n2 = (index_squared(x - 0.01) + index_squared(x + 0.01)) / 2
beta2, modes = eigh_tridiagonal(
    -2 / step**2 + k0**2 * n2, np.full(len(x) - 1, 1 / step**2),
    select='v', select_range=(0.0, 1.01 * (k0 * n_sic)**2))
box_beta = np.sqrt(beta2)
b0 = isolated_beta(n_sic)
q0 = np.sqrt((k0 * n_sic)**2 - b0**2)
g0 = np.sqrt(b0**2 - (k0 * n_ox)**2)
from_centre = np.abs(x + thin + film / 2)
launch = np.where(from_centre < film / 2, np.cos(q0 * from_centre),
                  np.cos(q0 * film / 2)
                  * np.exp(-g0 * (from_centre - film / 2)))
coef = modes.T @ launch


def field(z, c=coef):
    return modes @ (c * np.exp(1j * box_beta * z))


z_end = 3 / alpha
front = z_end * kr / br
final = np.abs(field(z_end))**2
in_film = (x > -thin - film) & (x < -thin)
early = np.sum(np.abs(field(z_end / 6))**2 * in_film)
alpha_seen = np.log(early / np.sum(final * in_film)) / (z_end * 5 / 6)
# 3 percent: finite grid and weak non-modal light from the launch
assert abs(alpha_seen / alpha - 1) < 0.03

bright = (x > 0.1 * front) & (x < 0.65 * front)
growth_seen = np.polyfit(x[bright], np.log(final[bright]), 1)[0]
# 10 percent: diffraction fringes of the front ride on the exponential
assert abs(growth_seen / growth - 1) < 0.10

surface = int(np.argmin(np.abs(x)))
z_source = z_end - x[bright] * br / kr
at_source = np.abs((modes[surface] * coef)
                   @ np.exp(1j * np.outer(box_beta, z_source)))**2
log_retarded = np.mean(np.log(final[bright] / at_source))
log_same_z = np.mean(np.log(final[bright] / final[surface]))
assert abs(log_retarded) < 0.10 and log_same_z > 0.5

dark = (x > 1.3 * front) & (x < 1.6 * front)
dark_ratio = (np.sum(final[dark])
              / np.sum(final[surface] * np.exp(growth * x[dark])))
assert dark_ratio < 0.05

# erase all substrate light halfway: only later emission remains
half = field(z_end / 2)
half[x > 0] = 0
erased = np.abs(field(z_end / 2, modes.T @ half))**2
deep = (x > 0.68 * front) & (x < 0.85 * front)
near = (x > 0.05 * front) & (x < 0.25 * front)
deep_left = np.sum(erased[deep]) / np.sum(final[deep])
near_left = np.sum(erased[near]) / np.sum(final[near])
assert deep_left < 0.10 and abs(near_left - 1) < 0.20

# ---- thicker oxides and the weak-leakage formula ----
table = []
for oxide in (250.0, 1000.0, 2000.0):
    a = attenuation(leaky(oxide)[0])
    weak = (8 * q0**3 * g0**2 * np.exp(-2 * g0 * oxide)
            / (b0 * (film + 2 / g0) * (q0**2 + g0**2)**2))
    table.append((oxide, a, weak))
    if oxide > 500:
        assert abs(weak / a - 1) < 1e-4

# ---- neglected effects, 1000 nm oxide ----
beta_k, kappa_k = leaky(1000.0)
alpha_k = attenuation(beta_k)
sub_limit = alpha_k * float(mp.re(beta_k)) / (k0 * n_sic)
assert mp.im(leaky(1000.0, loss_sub=0.5 * sub_limit)[1]) < 0
assert mp.im(leaky(1000.0, loss_sub=2.0 * sub_limit)[1]) > 0
film_loss = 1.0 / db_cm
beta_l, kappa_l = leaky(1000.0, loss_core=film_loss)
total_loss = attenuation(beta_l)
parts, _ = layer_integrals(beta_k, 1000.0, 1.0)
share = k0 * n_sic * parts[1] / (float(mp.re(beta_k)) * sum(parts))
assert abs(total_loss / (alpha_k + share * film_loss) - 1) < 1e-3
growth_lossless = -2 * float(mp.im(kappa_k))
growth_lossy = -2 * float(mp.im(kappa_l))
assert growth_lossy > growth_lossless
index_ratio = attenuation(leaky(1000.0, n=n_sic - 0.05)[0]) / alpha_k
handle = 500000.0
return_z = 2 * handle * br / kr
radius = np.linspace(0.3, 3, 5401) / growth
line_wave = np.abs(hankel1(0, complex(kappa) * radius))**2
turn = radius[np.argmin(line_wave)]
assert abs(turn * growth - 1) < 0.01

# ---- Gamow state of an electron ----
hartree = sc.value('Hartree energy in eV')
bohr = sc.value('Bohr radius') * 1e10
fs = sc.value('atomic unit of time') * 1e15
well_a, barrier_a, height_ev = 8.0, 2.5, 2.0
well, barrier, height = well_a / bohr, barrier_a / bohr, height_ev / hartree


def bound_mismatch(e):
    k = np.sqrt(2 * e)
    return k / np.tan(k * well) + np.sqrt(2 * (height - e))


def gamow_mismatch(e):
    k, q = mp.sqrt(2 * e), mp.sqrt(2 * (height - e))
    f, df = mp.sin(k * well), k * mp.cos(k * well)
    c, s = mp.cosh(q * barrier), mp.sinh(q * barrier)
    return f * q * s + df * c - 1j * k * (f * c + df * s / q)


e_bound = brentq(bound_mismatch, 0.2 / hartree, 0.55 / hartree)
energy = complex(mp.findroot(
    gamow_mismatch, (mp.mpf(e_bound), e_bound * mp.mpc(1, -0.01)),
    solver='secant', maxsteps=60))
gamma = -2 * energy.imag
k_out = np.sqrt(2 * energy)
speed, growth_e = k_out.real, -2 * k_out.imag
assert gamma > 0 and speed > 0
assert abs(energy.real / e_bound - 1) < 0.2

h = 0.25 / bohr
r = h * np.arange(1, 8800)


def potential(s):
    return np.where((s > well) & (s < well + barrier), height, 0.0)


v = (potential(r - 0.01 * h) + potential(r + 0.01 * h)) / 2
t_end = 3.5 / gamma
third = int(round(t_end / 12))
steps = 3 * third
dt = t_end / steps
bands = np.zeros((3, len(r)), complex)
bands[0, 1:] = bands[2, :-1] = -0.25j * dt / h**2
bands[1] = 1 + 0.5j * dt * (1 / h**2 + v)
kb, qb = np.sqrt(2 * e_bound), np.sqrt(2 * (height - e_bound))
psi = np.where(r < well, np.sin(kb * r),
               np.sin(kb * well) * np.exp(-qb * (r - well))).astype(complex)
inside = r < well
for i in range(steps):
    psi = 2 * solve_banded((1, 1), bands, psi, check_finite=False) - psi
    if i + 1 == third:
        stay_early = np.sum(np.abs(psi[inside])**2)
density = np.abs(psi)**2
gamma_seen = np.log(stay_early / np.sum(density[inside])) / (2 * third * dt)
assert abs(gamma_seen / gamma - 1) < 0.04   # grid and time step
front_e = speed * t_end
out = r - well - barrier
sel = (out > 0.1 * front_e) & (out < 0.65 * front_e)
growth_e_seen = np.polyfit(out[sel], np.log(density[sel]), 1)[0]
assert abs(growth_e_seen / growth_e - 1) < 0.10   # fringes of the front

# ---- printed numbers ----
print(f"photon energy {photon_ev} eV; vacuum wavelength "
      f"{2 * np.pi / k0:.1f} nm")
print(f"indices: SiC {n_sic}, oxide {n_ox}; film {film:.0f} nm; "
      f"thin oxide {thin:.0f} nm")
print(f"k0 = {k0:.6e} 1/nm; isolated film index {b0 / k0:.5f}")
print(f"isolated film: kappa {q0:.5e}, gamma {g0:.5e} 1/nm")
print(f"thin oxide: beta_r {br:.6e} 1/nm, index {br / k0:.5f}")
print(f"alpha {alpha:.5e} 1/nm; decay length {1 / alpha:.0f} nm; "
      f"loss {alpha * db_cm:.1f} dB/cm")
print(f"kappa_r {kr:.5e} 1/nm; kappa_i {-growth / 2:.5e} 1/nm")
print(f"intensity growth rate {growth:.5e} 1/nm; "
      f"growth length {1 / growth:.0f} nm")
print(f"ray slope dx/dz {kr / br:.4f}; angle to guide "
      f"{np.degrees(np.arctan(kr / br)):.2f} degrees")
print(f"alpha from flux balance at depth 1000 nm: {balance[0]:.5e} 1/nm")
print(f"alpha from flux balance at depth 20000 nm: {balance[1]:.5e} 1/nm")
print(f"launched field: z {z_end:.0f} nm, front depth {front:.0f} nm")
print(f"launched field: alpha {alpha_seen:.4e}, "
      f"growth {growth_seen:.4e} 1/nm")
for share_of_front in (0.2, 0.4, 0.6, 1.4):
    centre = share_of_front * front
    w = np.abs(x - centre) < 0.06 * front
    print(f"depth {centre:.0f} nm: intensity/surface "
          f"{np.mean(final[w]) / final[surface]:.3f}, leaky mode "
          f"{np.mean(np.exp(growth * x[w])):.3f}")
print(f"mean log intensity ratio to surface at same z: {log_same_z:.3f}")
print(f"mean log ratio to surface at emission point: {log_retarded:.3f}")
print(f"beyond front (1.3-1.6 of it): actual/leaky mode {dark_ratio:.4f}")
print(f"substrate erased at half way: deep fraction left {deep_left:.4f} "
      f"(0.68-0.85 of front)")
print(f"substrate erased at half way: near fraction left {near_left:.3f} "
      f"(0.05-0.25 of front)")
for oxide, a, weak in table:
    print(f"oxide {oxide:.0f} nm: loss {a * db_cm:.4e} dB/cm; "
          f"weak-leakage formula {weak * db_cm:.4e} dB/cm")
print(f"1000 nm oxide, lossless film: growth ends if substrate loss exceeds "
      f"{sub_limit * db_cm:.4e} dB/cm")
print(f"1000 nm oxide, film material loss {film_loss * db_cm:.1f} dB/cm: "
      f"film weight {share:.4f}, total {total_loss * db_cm:.4f} dB/cm")
print(f"lossless substrate: growth length without film loss {1 / growth_lossless:.3e} nm, "
      f"with it {1 / growth_lossy:.3e} nm")
print(f"1000 nm oxide, SiC index lower by 0.05: leakage times "
      f"{index_ratio:.3f}")
print(f"handle {handle:.0f} nm thick: reflected light returns after "
      f"{return_z:.0f} nm of guide")
print(f"narrow strip, thin oxide: intensity minimum at radius {turn:.0f} nm")
print(f"electron: well {well_a} angstrom, barrier {barrier_a} angstrom, "
      f"height {height_ev} eV")
print(f"Gamow energy {energy.real * hartree:.5f} eV; "
      f"Gamma {gamma * hartree:.5f} eV; lifetime {fs / gamma:.2f} fs")
print(f"electron k_r {speed / bohr:.5f} 1/angstrom; "
      f"growth length {bohr / growth_e:.1f} angstrom")
print(f"time evolution: Gamma {gamma_seen * hartree:.5f} eV; "
      f"growth length {bohr / growth_e_seen:.1f} angstrom")
print(f"time evolution: end {t_end * fs:.1f} fs; "
      f"front {front_e * bohr:.0f} angstrom")
print("done: every assertion held")
```

Printed output:

```
photon energy 0.8 eV; vacuum wavelength 1549.8 nm
indices: SiC 2.6, oxide 1.44; film 350 nm; thin oxide 250 nm
k0 = 4.054185e-03 1/nm; isolated film index 2.24972
isolated film: kappa 5.28406e-03, gamma 7.00759e-03 1/nm
thin oxide: beta_r 9.128622e-03 1/nm, index 2.25165
alpha 5.07753e-05 1/nm; decay length 19695 nm; loss 2205.1 dB/cm
kappa_r 5.27077e-03 1/nm; kappa_i -4.39697e-05 1/nm
intensity growth rate 8.79395e-05 1/nm; growth length 11371 nm
ray slope dx/dz 0.5774; angle to guide 30.00 degrees
alpha from flux balance at depth 1000 nm: 5.07753e-05 1/nm
alpha from flux balance at depth 20000 nm: 5.07753e-05 1/nm
launched field: z 59084 nm, front depth 34114 nm
launched field: alpha 5.0810e-05, growth 8.7922e-05 1/nm
depth 6823 nm: intensity/surface 1.909, leaky mode 1.831
depth 13646 nm: intensity/surface 3.429, leaky mode 3.338
depth 20469 nm: intensity/surface 6.776, leaky mode 6.083
depth 47760 nm: intensity/surface 0.104, leaky mode 67.046
mean log intensity ratio to surface at same z: 1.156
mean log ratio to surface at emission point: 0.001
beyond front (1.3-1.6 of it): actual/leaky mode 0.0011
substrate erased at half way: deep fraction left 0.0031 (0.68-0.85 of front)
substrate erased at half way: near fraction left 0.997 (0.05-0.25 of front)
oxide 250 nm: loss 2.2051e+03 dB/cm; weak-leakage formula 2.2022e+03 dB/cm
oxide 1000 nm: loss 5.9954e-02 dB/cm; weak-leakage formula 5.9954e-02 dB/cm
oxide 2000 nm: loss 4.9103e-08 dB/cm; weak-leakage formula 4.9103e-08 dB/cm
1000 nm oxide, lossless film: growth ends if substrate loss exceeds 5.1877e-02 dB/cm
1000 nm oxide, film material loss 1.0 dB/cm: film weight 0.9675, total 1.0275 dB/cm
lossless substrate: growth length without film loss 4.197e+08 nm, with it 2.449e+07 nm
1000 nm oxide, SiC index lower by 0.05: leakage times 1.677
handle 500000 nm thick: reflected light returns after 1731934 nm of guide
narrow strip, thin oxide: intensity minimum at radius 11371 nm
electron: well 8.0 angstrom, barrier 2.5 angstrom, height 2.0 eV
Gamow energy 0.41739 eV; Gamma 0.01427 eV; lifetime 46.11 fs
electron k_r 0.33100 1/angstrom; growth length 176.7 angstrom
time evolution: Gamma 0.01425 eV; growth length 174.7 angstrom
time evolution: end 161.4 fs; front 618 angstrom
done: every assertion held
```
